Wagner's pressure criterion for active and passive oxidation of silicon

**1. Result**

Hot bare silicon under an inert gas with a little oxygen can lose material as gaseous SiO, which is active oxidation, or cover itself with solid SiO₂, which is passive oxidation. Let p_O be the O₂ pressure far from the wall. Starting from a bare surface, oxide becomes stable when p_O exceeds

p* = ½ (h_S/h_O) p_eq = ½ (D_S/D_O)^m p_eq.

The subscripts O and S denote O₂ and SiO. D is the diffusivity in the carrier gas, h = D/δ the transfer speed through a boundary layer of thickness δ, and p_eq the SiO pressure in equilibrium with Si and SiO₂ together. Wagner's form has m = 1/2. The exponent depends on the flow, as shown in part 4.

The assumptions are a steady state, dilute reactants, an isothermal continuum gas with constant properties, a fast surface reaction and no reaction in the gas. Oxide is taken to appear as soon as it is stable, without a nucleation delay. Parts 7 to 9 relax some of these assumptions.

**2. Transport through the moving gas**

Let y be the distance from the wall and s(y) the gas speed towards it, with s(0) = 0. In a stagnation flow onto a uniform wall, s and the concentration n depend on y alone. The gas is incompressible, so convection contributes u·∇n = −s n′, where u is the gas velocity and a prime means d/dy. Setting convection equal to diffusion gives −s n′ = D n″, or

D n″ + s n′ = 0.

This is a first-order equation for n′. With S(y) = ∫₀^y s dy′,

n′(y) = n′(0) exp[−S(y)/D].

Integrating from the wall to the far gas,

n(∞) − n(0) = n′(0) δ,  δ = ∫₀^∞ exp[−S(y)/D] dy.

This defines the layer thickness; no sharp edge is assumed. Since s(0) = 0, the flux at the wall is purely diffusive. Towards the wall it equals D n′(0) = h[n(∞) − n(0)].

With n = p/(kT), where k is Boltzmann's constant, the O₂ flux towards the wall and the SiO flux away from it are

J_O = h_O (p_O − p_O,w)/(kT),
J_S = h_S (p_S − p_S,∞)/(kT).

Here p_O,w is the O₂ pressure at the wall, p_S the SiO pressure at the wall, and p_S,∞ the SiO pressure in the far gas. Both fluxes are positive in active oxidation.

**3. The oxygen balance**

The surface reaction is

Si + ½ O₂ → SiO.

Each O₂ molecule brings two oxygen atoms and each SiO molecule removes one. A bare surface in steady state stores no oxygen, so J_S = 2J_O. For a fast reaction p_O,w is negligible beside p_O; part 5 checks this. Then

h_S (p_S − p_S,∞) = 2 h_O p_O,
p_S = p_S,∞ + 2 (h_O/h_S) p_O.

The SiO pressure at the wall is therefore set by how fast oxygen arrives and how fast SiO escapes. If oxide appears at p_S = p_eq, the threshold is

p* = ½ (h_S/h_O)(p_eq − p_S,∞).

Clean incoming gas has p_S,∞ = 0, which gives the result in part 1. SiO already in the stream, for example from silicon upstream, lowers the threshold. Clean gas is assumed from here on.

**4. Where the exponent comes from**

Suppose s = b y^q across the layer, with b and q positive constants. Then S = b y^(q+1)/(q+1). The substitution

y = [(q+1)D/b]^(1/(q+1)) t

turns the thickness into

δ = [(q+1)D/b]^(1/(q+1)) ∫₀^∞ exp(−t^(q+1)) dt.

The remaining integral is a number independent of D. Thus δ ∝ D^(1/(q+1)), and

h = D/δ ∝ D^(q/(q+1)),  m = q/(q+1).

To find q, take an axisymmetric flow with radial velocity r g(y), where r is the distance from the axis. Incompressibility requires s′ = 2g. There are two limits.

• If the gas slips freely along the wall, g is a constant a, the strain rate. Then s = 2ay, so q = 1 and m = 1/2. This reproduces the exponent of Wagner's form.

• If the gas sticks to the wall, g starts as g′(0)y. Then s = g′(0)y², so q = 2 and m = 2/3. This holds when the diffusion layer is thin compared with the viscous layer.

A stagnant film of prescribed thickness, the same for both gases, has h ∝ D and m = 1.

The full viscous flow joins the first two limits. Let ν be the kinematic viscosity and write

η = y√(a/ν),  radial velocity = a r f′(η),  s = 2√(aν) f(η),

where primes on f mean d/dη. Far from the wall f′ = 1, and the outer flow fixes the pressure force per unit mass at a²r. The normal velocity depends on y alone, so this radial force is the same at every height. The radial momentum equation becomes

a²r f′² − 2a²r f f″ = a²r + a²r f‴.

Dividing by a²r gives

f‴ + 2f f″ − f′² + 1 = 0,  f(0) = f′(0) = 0,  f′(∞) = 1.

With F(η) = ∫₀^η f dη′ one has S = 2νF, and therefore

δ = √(ν/a) ∫₀^∞ exp[−2 Sc F(η)] dη,  Sc = ν/D.

The Schmidt number Sc compares the spreading of momentum with that of molecules. At small Sc the diffusion layer reaches far beyond the viscous layer and sees mainly the linear inflow. At large Sc it lies inside the quadratic region. The computed exponents are 0.503 at Sc = 10⁻⁴ and 0.665 at Sc = 10⁴, close to 1/2 and 2/3.

The strain rate enters both thicknesses through the same factor √(ν/a), so it cancels from h_S/h_O. In this model a faster stream raises the silicon loss rate at given p_O but leaves the threshold unchanged.

**5. When oxide becomes stable**

The relevant equilibrium is

Si + SiO₂ = 2 SiO.

Let H and Σ be its standard enthalpy and entropy per SiO molecule, and p° = 1 bar. Consider a closed volume with enough SiO to give pressure p_t if all of it is gas. Let a share g remain gas, while the rest has turned into Si and SiO₂. Measured from the condensed phases, the free energy per initial SiO molecule, divided by kT, is that of an ideal gas:

A(g) = g [H/(kT) − Σ/k + ln(g p_t/p°) − 1].

Its derivative is

dA/dg = H/(kT) − Σ/k + ln(g p_t/p°),

because the derivative of g ln g supplies +1 and cancels the −1. The derivative vanishes when the remaining gas pressure g p_t equals

p_eq = p° exp[Σ/k − H/(kT)].

Since d²A/dg² = 1/g is positive, this is a minimum. If p_t < p_eq, the derivative is negative for all g up to 1, and the minimum lies at g = 1: no oxide forms. If p_t > p_eq, some SiO turns into Si and SiO₂ until the gas pressure has fallen to p_eq.

At the open wall, forming one SiO₂ from two SiO molecules at pressure p_S changes the free energy by −2kT ln(p_S/p_eq). This is negative when p_S > p_eq, which justifies the condition used in part 3. It concerns bulk oxide. A small nucleus also costs surface energy, so a clean surface may stay bare somewhat above p*.

The neglected wall pressure of O₂ follows from a second equilibrium,

SiO₂ = SiO + ½ O₂,  K = p_S √p_O,w,

with pressures in units of p°. Subtracting this reaction from Si + SiO₂ = 2SiO leaves Si + ½O₂ = SiO, whose equilibrium constant is p_eq²/K. Hence

p_S/√p_O,w = p_eq²/K,  p_O,w = (p_S K/p_eq²)².

At the threshold p_S = p_eq and p_O,w = (K/p_eq)². The example below uses rough values of 8.2 eV and 30k for the enthalpy and entropy of this second reaction, so K = exp[30 − 8.2 eV/(kT)] = 3.2 × 10⁻¹⁷ at 1400 K. Then p_O,w is 1.4 × 10⁻²² Torr, against a far pressure of about 0.025 Torr. Equilibrium therefore permits p_O,w to be dropped. The actual wall pressure is much higher, because molecules react only as fast as they strike. By part 7, even a reaction at every impact leaves about 2 × 10⁻⁶ Torr. This is still below 10⁻⁴ of p_O, but it makes p_S√p_O,w about 10⁸ times K, so the absence of direct oxide formation from the gas at the wall is a kinetic assumption.

**6. A silicon wafer in argon**

Take T = 1400 K and 760 Torr of argon, as in a high-temperature furnace anneal with trace oxygen. The following inputs are rough typical values: D_O = 2.7 cm²/s, D_S = 2.2 cm²/s, ν = 2.0 cm²/s, H = 3.5 eV and Σ = 19.5k. The strain rate is chosen as a = 2.0 s⁻¹.

With kT = 0.1206 eV the exponent in p_eq is about 19.5 − 29.0 = −9.5. The unrounded evaluation gives p_eq = 0.0555 Torr. Wagner's square root then gives

p* = ½ × √0.8148 × 0.0555 Torr
= ½ × 0.9027 × 0.0555 Torr
= 0.0251 Torr = 3.34 Pa.

Divided by 760 Torr, this is an O₂ fraction of 33 ppm.

For the viscous flow, Sc is 0.741 for O₂ and 0.909 for SiO, between the two limits. The layer thicknesses are 1.471 cm and 1.360 cm, and

h_O = D_O/δ_O = 1.836 cm/s,
h_S = D_S/δ_S = 1.617 cm/s,

evaluated with the unrounded thicknesses.

The corresponding exponent is m = ln(h_S/h_O)/ln(D_S/D_O) = 0.619. It gives p* = 0.0245 Torr, 2.4 % below the Wagner value. The correction is small because the two diffusivities are similar.

In the active regime the silicon loss rate is J_S/n_Si, where n_Si is the number of silicon atoms per volume. Since J_S = 2h_O p_O/(kT), it grows linearly with p_O. At the threshold J_S = h_S p_eq/(kT) = 6.19 × 10¹⁴ cm⁻² s⁻¹. With n_Si = 5.0 × 10²² cm⁻³,

J_S/n_Si = 1.24 × 10⁻⁸ cm/s = 7.4 nm/min.

A gas with slightly too little oxygen to protect bare silicon thus removes it at nearly the greatest rate of the active regime in this model.

Temperature matters far more than the flow exponent. With the diffusivity ratio held fixed, the Wagner threshold is 0.0027 Torr at 1300 K, 0.0251 Torr at 1400 K and 0.1733 Torr at 1500 K. Differentiating ln p_eq gives

d ln p*/dT = H/(kT²),

and a rise of 10 K from 1400 K multiplies p* by 1.23. Lowering H by 0.1 eV at fixed Σ multiplies it by exp(0.1/0.1206) = 2.29. The several digits above let the arithmetic be followed; with rough thermochemical inputs, the physical threshold is uncertain by a factor of order two.

**7. Finite surface rates and low pressure**

Let α_O be the probability that an O₂ molecule striking the wall reacts, and v_O its mean thermal speed. Molecules strike at the rate p v/(4kT) per area, so the wall consumes k_O p_O,w/(kT), with k_O = α_O v_O/4. Equating this to the supply,

h_O (p_O − p_O,w) = k_O p_O,w,
p_O,w = h_O p_O/(h_O + k_O).

The flux is therefore G_O p_O/(kT), where

1/G_O = 1/h_O + 1/k_O.

The two resistances add. For SiO, let P be the gas pressure that would be in equilibrium with the surface, and define k_S = α_S v_S/4, with α_S the release coefficient. The net release is k_S(P − p_S)/(kT), and it must equal h_S p_S/(kT). The same algebra gives J_S = G_S P/(kT), with 1/G_S = 1/h_S + 1/k_S. Provided that SiO and the unreacted O₂ do not form oxide directly at the wall, oxide stability is now decided by P, so

p* = ½ (G_S/G_O) p_eq.

In the example, α_O = 0.01 with α_S = 1 raises the threshold by 0.76 %. Exchanging the two values lowers it by 0.78 %. The gas layer is by far the larger resistance in both cases.

At sufficiently low pressure, molecules cross the chamber without colliding and the boundary layer loses its meaning. Let p_O then be the pressure of the O₂ striking the wall. Suppose that this O₂ is as hot as the wafer and that released SiO does not return. The fluxes are k_O p_O/(kT) and k_S P/(kT), so k takes the place of G. Since v ∝ M^(−1/2) for molecular mass M,

p* → ½ (α_S/α_O) √(M_O/M_S) p_eq.

Diffusion has then dropped out, and surface probabilities and molecular masses set the ratio p*/p_eq. If the O₂ instead arrives from cold chamber walls at temperature T_g, it strikes more often at the same pressure. For unchanged surface probabilities this multiplies the threshold by √(T_g/T). The boundary-layer formula should not be carried into high vacuum. At 760 Torr the crude estimate 3D_O/v_O gives a mean free path of 0.84 μm, and hard spheres of 0.35 nm diameter give about 0.4 μm; either is far below the layer thickness of more than 1 cm, so the continuum description holds.

**8. The net flow of gas**

Two SiO molecules leave for each O₂ molecule that arrives, so there is a net flow J away from the wall, where J is the O₂ consumption per area. To size its effect, take a film of thickness δ, total concentration c and mole fractions x, with each species diffusing in an effective binary mixture. Counting fluxes outward as positive,

O₂: −J = −c D_O x_O′ + J x_O,
SiO: 2J = −c D_S x_S′ + J x_S.

The first equation gives c D_O x_O′ = J(1 + x_O). With x_O = 0 at the wall and X far away,

Jδ/c = D_O ln(1 + X).

The second gives c D_S x_S′ = −J(2 − x_S). With x_S = 0 at the far edge and X_S at the wall,

ln[(2 − X_S)/2] = −Jδ/(c D_S).

Eliminating J,

X_S = 2[1 − (1 + X)^(−D_O/D_S)].

For small X this becomes

X_S ≈ 2(D_O/D_S)X [1 − ½(1 + D_O/D_S)X].

The leading term is the dilute balance with m = 1. In this approximation the correction lowers the wall pressure of SiO and so raises the threshold, here by 0.0037 %. The exact figure depends on how diffusion in the mixture is modelled, but the effect is negligible.

**9. Smoke in the boundary layer**

SiO moving out meets O₂ moving in, and the two may form solid particles:

SiO + ½ O₂ → SiO₂.

Halfway through a film at the threshold, with pressures p_eq/2 and p*/2, the product p_S√p_O exceeds its equilibrium value K by a factor 4.7 × 10⁹. Smoke is thus strongly favoured, but thermodynamics does not say how fast it forms.

As a model, let SiO be consumed at the rate R = κ n_S n_O per volume in a stagnant film of thickness δ. Then

D_S n_S″ = R,  D_O n_O″ = R/2.

Let n_∞ be the far O₂ concentration and define

x = y/δ,  v = n_O/n_∞,  u = D_S n_S/(2D_O n_∞).

Both equations acquire the same right-hand side. With primes now meaning d/dx,

u″ = v″ = Da u v,  Da = κ n_∞ δ²/D_S.

The boundary conditions are v(0) = 0, v(1) = 1 and u(1) = 0. The wall balance J_S = 2J_O becomes u′(0) = −v′(0). Without smoke u = 1 − x and v = x.

Since (u − v)″ = 0, the difference u − v is linear. It runs from u(0) at the wall to −1 at the far edge, so its slope is −[1 + u(0)]. At the wall the same slope is u′(0) − v′(0) = −2v′(0). Therefore

v′(0) = ½[1 + u(0)].

Because v″ ≥ 0, the curve v lies below the straight line joining its end values, so v′(0) ≤ 1 and u(0) ≤ 1. Smoke lowers the SiO pressure at the wall and raises the threshold. Since u(0) ≥ 0, at least half of the smoke-free oxygen flux still reaches the silicon in this model.

For weak smoke write u = 1 − x + Da u₁ and v = x + Da v₁. To first order u₁″ = v₁″ = x(1 − x). With v₁(0) = v₁(1) = 0,

v₁ = x³/6 − x⁴/12 − x/12,  v₁′(0) = −1/12.

The wall balance gives u₁′(0) = 1/12, so u₁ = x³/6 − x⁴/12 + x/12 + C. The condition u₁(1) = 0 requires C = −1/6, and

u(0) = 1 − Da/6 + … .

Let Da* be Da evaluated at the smoke-free threshold, and let the true threshold be larger by a factor ρ. Since Da is proportional to p_O, the condition is ρ u(0; ρDa*) = 1, which gives ρ ≈ 1 + Da*/6 for small Da*. The full equations give ρ = 1.017, 1.178 and 3.158 for Da* = 0.1, 1 and 10.

Using the SiO layer thickness for δ and the Wagner threshold for n_∞, Da = 1 needs κ = 6.9 × 10⁻¹⁵ cm³/s; at the film's own threshold, with m = 1, it needs 7.6 × 10⁻¹⁵ cm³/s. In the stagnation flow of part 6, κ = 6.9 × 10⁻¹⁵ cm³/s multiplies the threshold by 1.23, somewhat more than the film value 1.178. A rough collision diameter of 0.35 nm gives a collision coefficient of 4.9 × 10⁻¹⁰ cm³/s, so about one reactive collision in 70 000 would suffice. Smoke can therefore outweigh the flow and surface corrections, though its actual rate is not determined here.

**10. Why the criterion works in one direction**

Suppose a continuous oxide already covers the wafer and p_O is lowered slightly below p*. The equilibrium SiO pressure at its outer face is K/√p_O. At p* this is 4.2 × 10⁻¹² Torr, or 7.6 × 10⁻¹¹ of p_eq. The outer face cannot supply the SiO flux of a bare wafer, so the oxide does not simply evaporate when the threshold is crossed downwards.

The larger pressure p_eq belongs to places where Si and SiO₂ meet. Under a continuous film, SiO formed there has no open path to the gas; at a hole or an edge it has one. The loss of an existing oxide thus depends on openings and their growth, which the flux balance does not describe. Between p* and the lower pressure at which an existing oxide is lost, which is not computed here, the state of the surface depends on its history.

**11. Reading the result for a real furnace**

The temperature, argon pressure and trace-oxygen level of the example are in the range of practical wafer anneals, but the 33 ppm is not a process limit. A wafer normally enters with a thin native oxide, so the criterion applies to areas that have been cleared. Gas heating up along its path, neighbouring wafers and SiO in the stream break the assumptions of uniform temperature and clean gas. A wafer 10 K hotter than assumed has a threshold about 23 % higher, and smoke with Da* = 10 would triple it. A cautious rule within this model is to choose p_O above p*, with a margin for these effects, at the highest temperature at which silicon may be bare. This is not a necessary condition, because an oxide formed earlier, for instance during heating, can survive below p*. The numerical output below lists the values used. In the program, pressures whose variable names carry no unit, such as p_eq and p_star, are in bar.

Computed values

```
INPUTS (rough typical values)
temperature: 1400 K; argon: 760 Torr
D of O2: 2.7 cm2/s; D of SiO: 2.2 cm2/s
kinematic viscosity: 2.0 cm2/s
strain rate of stream: 2.0 1/s
Si+SiO2=2SiO, per SiO: 3.5 eV, 19.5 k_B
SiO2=SiO+O2/2: 8.2 eV, 30.0 k_B
silicon atom density: 5.0e+22 1/cm3
THRESHOLD
k_B T: 0.1206 eV
equilibrium SiO pressure: 0.0555 Torr
D_S/D_O: 0.8148; square root: 0.9027
Wagner threshold: 0.0251 Torr
Wagner threshold: 3.340 Pa
Wagner threshold as O2 fraction: 33.0 ppm
threshold at 1300 K, same D ratio: 0.0027 Torr
threshold at 1400 K, same D ratio: 0.0251 Torr
threshold at 1500 K, same D ratio: 0.1733 Torr
FLOW
Schmidt numbers O2, SiO: 0.741, 0.909
layer thickness O2, SiO: 1.471, 1.360 cm
transfer speed O2, SiO: 1.836, 1.617 cm/s
exponent m, Schmidt 1e-4 and 1e4: 0.503, 0.665
exponent m in example: 0.619
threshold with computed flow: 0.0245 Torr
change from Wagner value: -2.40 %
SiO flux at threshold: 6.19e+14 1/(cm2 s)
silicon loss at threshold: 7.43 nm/min
EQUILIBRIUM CHECKS AT THRESHOLD
O2 pressure at bare wall: 1.4e-22 Torr
SiO over intact oxide: 4.2e-12 Torr
intact-oxide SiO / equilibrium SiO: 7.6e-11
mid-film supersaturation for SiO2: 4.7e+09
NEGLECTED EFFECTS
smoke, Da=0.1: threshold multiplied by 1.017
smoke, Da=1.0: threshold multiplied by 1.178
smoke, Da=10.0: threshold multiplied by 3.158
rate coefficient for Da=1: 6.9e-15 cm3/s
collision diameter, rough: 0.35 nm
collision rate coefficient: 4.9e-10 cm3/s
reactive share for Da=1: 1.4e-05
O2 reaction probability 0.01: +0.755 %
SiO release coefficient 0.01: -0.775 %
net gas flow, film model: +0.0037 %
mean free path estimate: 0.84 um
10 K hotter: threshold multiplied by 1.228
enthalpy 0.1 eV lower: multiplied by 2.29
```
